# Why the two dipole poles print displaced gratings from an EUV mask: test program

```python
"""Dipole imaging of a thick EUV mask: displaced fringes and contrast loss.

Result under test: two incoherent poles A and B each image a zero order (A0, B0)
and one first order (A1, B1).  Their fringes have complex coefficients
FA = A0*conj(A1), FB = B1*conj(B0) multiplying exp(2 pi i x/p).  With
Delta = arg FA - arg FB the printed gratings are displaced by p*Delta/(2 pi),
and for equal strengths the summed contrast is multiplied by |cos(Delta/2)|.
Symbols: u = direction sine along x, p = wafer pitch, k = 2 pi/wavelength,
eps = permittivity (n + i kappa)^2, time factor exp(-i omega t), lengths in nm.
Mask amplitudes are referred to the top of the absorber and flux-normalised.
"""
import numpy as np

WAVELENGTH, NA, REDUCTION, PITCH = 13.5, 0.33, 4.0, 28.0
CHIEF = np.sin(np.radians(6.0))
DUTY, THICKNESS = 0.5, 60.0
N_ABS, N_MO, N_SI = 0.95 + 0.03j, 0.92 + 0.006j, 1.00 + 0.002j
H_MO, H_SI, BILAYERS = 2.8, 4.2, 40


def stack_admittance(u, lam, pol="TE", extra=()):
    """Admittance seen from above a multilayer with optional extra films on top."""
    u = np.asarray(u, dtype=complex)
    k = 2 * np.pi / lam
    Y = np.sqrt(1 - u**2)
    layers = [(N_MO**2, H_MO), (N_SI**2, H_SI)] * BILAYERS + list(extra)
    for eps, h in layers:
        q = np.sqrt(eps - u**2)
        y = q if pol == "TE" else q / eps
        rho = (y - Y) / (y + Y) * np.exp(2j * k * q * h)
        Y = y * (1 - rho) / (1 + rho)
    return Y


def plane_reflection(u, lam, extra=()):
    c = np.sqrt(1 - u**2 + 0j)
    Y = stack_admittance(u, lam, extra=extra)
    return (c - Y) / (c + Y)


def mask_orders(u_in, order, lam, pitch, d, n_abs, pol="TE", N=25):
    """Coupled-wave amplitudes (zero order, chosen order) for one incident wave."""
    k = 2 * np.pi / lam
    m = np.arange(-N, N + 1)
    u = u_in + m * lam / (REDUCTION * pitch)
    Q = np.sqrt(1 - u**2 + 0j)
    diff = m[:, None] - m[None, :]
    I = np.eye(len(m))
    shape = DUTY * np.sinc(diff * DUTY)
    eps = I + (n_abs**2 - 1) * shape
    if pol == "TE":
        P, M = I, eps - np.diag(u**2)
    else:
        P = I + (1 / n_abs**2 - 1) * shape
        M = np.linalg.solve(P, I - u[:, None] * np.linalg.inv(eps) * u[None, :])
    q2, W = np.linalg.eig(M)
    q = np.sqrt(q2.astype(complex))
    q = np.where(q.imag < 0, -q, q)
    V = (P @ W) * q[None, :]
    YW = stack_admittance(u, lam, pol)[:, None] * W
    X = np.exp(1j * k * q * d)
    G = X[:, None] * np.linalg.solve(YW + V, V - YW) * X[None, :]
    Ytop = np.linalg.solve((W @ (I + G)).T, (V @ (I - G)).T).T
    r = np.linalg.solve(np.diag(Q) + Ytop, (np.diag(Q) - Ytop)[:, N])
    r = r * np.sqrt(Q / Q[N])
    return r[N], r[N + order]


def dipole(lam=WAVELENGTH, pitch=PITCH, d=THICKNESS, n_abs=N_ABS, pol="TE",
           offset=0.0, N=25):
    s = lam / (2 * pitch) + offset
    A = mask_orders(CHIEF + s / REDUCTION, -1, lam, pitch, d, n_abs, pol, N)
    B = mask_orders(CHIEF - s / REDUCTION, +1, lam, pitch, d, n_abs, pol, N)
    return A + B


def fringes(amps):
    A0, A1, B0, B1 = amps
    FA, FB = A0 * np.conj(A1), B1 * np.conj(B0)
    return FA, FB, np.angle(FA * np.conj(FB)), sum(abs(a)**2 for a in amps)


def contrast(amps):
    FA, FB, _, dc = fringes(amps)
    return 2 * abs(FA + FB) / dc


def pole_images(amps, x, z=0.0, offset=0.0):
    """Wafer intensities of both poles from explicitly summed plane waves."""
    k = 2 * np.pi / WAVELENGTH
    s = WAVELENGTH / (2 * PITCH) + offset
    g = WAVELENGTH / PITCH

    def wave(u):
        return np.exp(1j * k * (u * x + z * np.sqrt(1 - u**2)))
    A0, A1, B0, B1 = amps
    return (abs(A0 * wave(s) + A1 * wave(s - g))**2,
            abs(B0 * wave(-s) + B1 * wave(-s + g))**2)


def modulation(I):
    """Contrast of a sinusoid sampled uniformly over one period."""
    return np.sqrt(2) * np.std(I) / np.mean(I)


def real_space_reflection(nx=192, steps=240):
    """Second absorber solver: finite differences in x, three-term march in depth.

    The mirror enters through the same stack_admittance as in mask_orders.
    """
    k = 2 * np.pi / WAVELENGTH
    P = REDUCTION * PITCH
    a = CHIEF + WAVELENGTH / (2 * PITCH * REDUCTION)
    dx, h = P / nx, THICKNESS / steps
    x = (np.arange(nx) + 0.5) * dx - P / 2
    eps = np.where(abs(x) < DUTY * P / 2, N_ABS**2, 1.0)
    D2 = (np.diag(-2 * np.ones(nx)) + np.diag(np.ones(nx - 1), 1)
          + np.diag(np.ones(nx - 1), -1)).astype(complex)
    D2[-1, 0] = np.exp(1j * k * a * P)
    D2[0, -1] = np.exp(-1j * k * a * P)
    H = h**2 * (np.diag(k**2 * eps) + D2 / dx**2)
    I, H2 = np.eye(nx), H @ H
    H3 = H2 @ H
    C = I - H / 2 + H2 / 24 - H3 / 720 + H2 @ H2 / 40320
    S = h * (I - H / 6 + H2 / 120 - H3 / 5040)
    m = np.arange(-nx // 2, nx // 2)
    u = a + m * WAVELENGTH / P
    to_orders = np.exp(-1j * k * np.outer(u, x)) / nx
    to_space = np.exp(1j * k * np.outer(x, u))
    Y = (to_space * stack_admittance(u, WAVELENGTH)[None, :]) @ to_orders
    ratio = np.linalg.inv(C - 1j * k * S @ Y)
    for _ in range(steps - 1):
        ratio = np.linalg.inv(2 * C - ratio)
    Ytop = to_orders @ (np.linalg.solve(S, ratio - C) / (1j * k)) @ to_space
    Q = np.sqrt(1 - u**2 + 0j)
    R = np.linalg.solve(np.diag(Q) + Ytop, np.diag(Q) - Ytop)
    i, j = nx // 2, nx // 2 - 1
    w = np.sqrt(Q[j] / Q[i])
    return np.array([R[i, i], R[j, i] * w, R[j, j], R[i, j] / w])


k = 2 * np.pi / WAVELENGTH
s0 = WAVELENGTH / (2 * PITCH)
amps = dipole()
A0, A1, B0, B1 = amps
FA, FB, Delta, dc = fringes(amps)

# Electromagnetic solution against the real-space march.
solver_gap = np.max(abs(np.array(amps) - real_space_reflection()))
assert solver_gap < 2e-3, solver_gap

# Reciprocity: separately solved first orders agree; zero orders need not.
reciprocity_gap = abs(A1 - B1)
assert reciprocity_gap < 1e-4, reciprocity_gap

# Displacement and contrast measured on explicit images.
x_fine = np.arange(28000) * PITCH / 28000
IA, IB = pole_images(amps, x_fine)
measured_shift = x_fine[np.argmax(IB)] - x_fine[np.argmax(IA)]
measured_shift = (measured_shift + PITCH / 2) % PITCH - PITCH / 2
shift = PITCH * Delta / (2 * np.pi)
assert abs(measured_shift - shift) < 0.004
I_sum = IA + IB
measured_contrast = (I_sum.max() - I_sum.min()) / (I_sum.max() + I_sum.min())
fa, fb = abs(FA), abs(FB)
aligned = 2 * (fa + fb) / dc
fading = np.sqrt(1 - 4 * fa * fb * np.sin(Delta / 2)**2 / (fa + fb)**2)
assert abs(measured_contrast - aligned * fading) < 1e-6

# A change of mask reference height moves both fringes together.
height = 10.0
cos_a = np.sqrt(1 - (CHIEF + s0 / REDUCTION)**2)
cos_b = np.sqrt(1 - (CHIEF - s0 / REDUCTION)**2)
pa, pb = np.exp(1j * k * height * cos_a), np.exp(1j * k * height * cos_b)
raised = (A0 * pa, A1 * pb, B0 * pb, B1 * pa)
JA, JB = pole_images(raised, x_fine)
move_A = x_fine[np.argmax(JA)] - x_fine[np.argmax(IA)]
move_B = x_fine[np.argmax(JB)] - x_fine[np.argmax(IB)]
move_A, move_B = [(v + PITCH / 2) % PITCH - PITCH / 2 for v in (move_A, move_B)]
height_rate = -PITCH * k * (cos_a - cos_b) / (2 * np.pi)
assert abs(move_A - height * height_rate) < 0.004
assert abs(move_B - height * height_rate) < 0.004


# Thin mask: same order phases in both poles still displace the fringes,
# unless the transmission ratio t is real.
def thin_ratio(n_abs, d):
    return (plane_reflection(CHIEF, WAVELENGTH, [(n_abs**2, d)])
            / plane_reflection(CHIEF, WAVELENGTH, [(1.0, d)]))


def thin_half_phase(t):
    return np.arctan2(2 * t.imag, 1 - abs(t)**2)


t_abs = thin_ratio(N_ABS, THICKNESS)
xs = (np.arange(4096) + 0.5) / 4096 - 0.5
for t in (t_abs, 0.4 * np.exp(1.1j), -0.3 + 0j):
    mask = np.where(abs(xs) < DUTY / 2, t, 1.0)
    c = [np.mean(mask * np.exp(-2j * np.pi * m * xs)) for m in (-1, 0, 1)]
    thin_delta = fringes((c[1], c[0], c[1], c[2]))[2]
    assert abs(thin_delta / 2 - thin_half_phase(t)) < 1e-5
thin_half = thin_half_phase(t_abs)

# The rigorous answer returns to the thin one at large pitch.
pitch_rows = []
for factor, N in ((1, 25), (4, 50), (32, 150)):
    pitch_rows.append((factor, fringes(dipole(pitch=PITCH * factor, N=N))[2] / 2))
assert abs(pitch_rows[-1][1] - thin_half) < 0.03, (pitch_rows, thin_half)

# Focus: useless for a balanced pole, restoring for an offset pole.
x = np.arange(64) * PITCH / 64
balanced_defocused = modulation(sum(pole_images(amps, x, 60.0)))
assert abs(balanced_defocused - contrast(amps)) < 1e-9
offset = 0.05 * NA
off_amps = dipole(offset=offset)
offA, offB, off_Delta, off_dc = fringes(off_amps)
D = np.sqrt(1 - (s0 - offset)**2) - np.sqrt(1 - (s0 + offset)**2)
best_focus = off_Delta / (2 * k * D)
half_period = np.pi / (2 * k * D)
z_scan = np.arange(-half_period, half_period, 0.5)
scan = [modulation(sum(pole_images(off_amps, x, z, offset))) for z in z_scan]
measured_focus = z_scan[int(np.argmax(scan))]
assert abs(measured_focus - best_focus) < 1.0
off_aligned = 2 * (abs(offA) + abs(offB)) / off_dc
assert abs(max(scan) - off_aligned) < 1e-4

# Sizes of neglected effects.
tm = dipole(pol="TM")
TA, TB, tm_Delta, tm_dc = fringes(tm)
cos2 = 1 - 2 * s0**2
unpolarised = 2 * abs(FA + FB + cos2 * (TA + TB)) / (dc + tm_dc)
nodes = np.linspace(-0.9, 0.9, 9)
pole_set = [(v * 0.1 * NA, np.sqrt(1 - v**2)) for v in nodes]
pole_amps = [dipole(offset=o) for o, _ in pole_set]


def wide_pole_contrast(z):
    return modulation(sum(w * sum(pole_images(a, x, z, o))
                          for a, (o, w) in zip(pole_amps, pole_set)))


blur = 4.0
blur_factor = np.exp(-2 * np.pi**2 * blur**2 / PITCH**2)
deg = np.degrees

print(f"wavelength {WAVELENGTH} nm, NA {NA}, reduction {REDUCTION:.0f}x")
print(f"wafer pitch {PITCH} nm, mask pitch {REDUCTION*PITCH} nm, line fraction {DUTY}")
print(f"absorber index {N_ABS}, thickness {THICKNESS} nm")
print(f"Mo {N_MO} {H_MO} nm; Si {N_SI} {H_SI} nm; {BILAYERS} bilayers, Si on top")
print(f"pole direction sine at wafer {s0:.4f}, pupil fraction {s0/NA:.3f}")
print(f"mask incidence pole A {deg(np.arcsin(CHIEF+s0/REDUCTION)):.2f} deg, "
      f"pole B {deg(np.arcsin(CHIEF-s0/REDUCTION)):.2f} deg")
print(f"bare mirror reflectance at 6 deg {abs(plane_reflection(CHIEF, WAVELENGTH))**2:.3f}")
for name, a in zip(("A0", "A1", "B0", "B1"), amps):
    print(f"order {name}: modulus {abs(a):.4f}, phase {deg(np.angle(a)):.2f} deg")
print(f"largest amplitude gap to real-space solver {solver_gap:.1e}")
print(f"reciprocity gap |A1-B1| {reciprocity_gap:.1e}")
print(f"fringe strengths |FA| {fa:.5f}, |FB| {fb:.5f}")
print(f"fringe phases FA {deg(np.angle(FA)):.2f} deg, FB {deg(np.angle(FB)):.2f} deg")
print(f"Delta {deg(Delta):.2f} deg, half {deg(Delta/2):.2f} deg")
print(f"mutual displacement: formula {shift:.3f} nm, from images {measured_shift:.3f} nm")
print(f"contrast pole A alone {modulation(IA):.4f}, pole B alone {modulation(IB):.4f}")
print(f"contrast if aligned {aligned:.4f}, actual {measured_contrast:.4f}")
print(f"fading factor {fading:.4f}, |cos(Delta/2)| {abs(np.cos(Delta/2)):.4f}")
print(f"common shift per mask height {height_rate:.4f} nm/nm")
print(f"thin mask t: modulus {abs(t_abs):.4f}, phase {deg(np.angle(t_abs)):.2f} deg")
print(f"thin mask half phase {deg(thin_half):.2f} deg, "
      f"displacement {PITCH*thin_half/np.pi:.3f} nm, factor {np.cos(thin_half):.4f}")
for factor, value in pitch_rows:
    print(f"rigorous half phase at {factor} x pitch: {deg(value):.2f} deg")
pure = 1 + 1j * N_ABS.imag
pure_thick = fringes(dipole(n_abs=pure))[2] / 2
pure_thin = thin_half_phase(thin_ratio(pure, THICKNESS))
print(f"index real part 1: half phase thick {deg(pure_thick):.2f} deg, "
      f"thin {deg(pure_thin):.2f} deg")
for d in (30.0, 40.0, 50.0, 60.0, 70.0):
    row = dipole(d=d)
    ra, rb, rd, rdc = fringes(row)
    print(f"thickness {d:.0f} nm: displacement {PITCH*rd/(2*np.pi):.2f} nm, "
          f"fading {abs(ra+rb)/(abs(ra)+abs(rb)):.4f}, contrast {contrast(row):.4f}")
print(f"offset pole (+0.05 NA): Delta {deg(off_Delta):.2f} deg, D {D:.5f}")
print(f"best focus: formula {best_focus:.1f} nm, from images {measured_focus:.1f} nm")
print(f"offset pole contrast at z=0 {contrast(off_amps):.4f}, at best focus {max(scan):.4f}")
print(f"TM polarization: displacement {PITCH*tm_Delta/(2*np.pi):.3f} nm, "
      f"wafer vector factor {cos2:.4f}")
print(f"unpolarised contrast {unpolarised:.4f}")
print(f"pole radius 0.1 NA: contrast z=0 {wide_pole_contrast(0.0):.4f}, "
      f"z=-40 nm {wide_pole_contrast(-40.0):.4f}, z=+40 nm {wide_pole_contrast(40.0):.4f}")
for lam in (13.4, 13.6):
    band = fringes(dipole(lam=lam))[2]
    print(f"wavelength {lam} nm, pole rebalanced: "
          f"displacement {PITCH*band/(2*np.pi):.3f} nm")
print(f"resist blur {blur} nm rms: contrast factor {blur_factor:.4f}")
print("finished without a failed check")
```

Running it gives:

```
wavelength 13.5 nm, NA 0.33, reduction 4x
wafer pitch 28.0 nm, mask pitch 112.0 nm, line fraction 0.5
absorber index (0.95+0.03j), thickness 60.0 nm
Mo (0.92+0.006j) 2.8 nm; Si (1+0.002j) 4.2 nm; 40 bilayers, Si on top
pole direction sine at wafer 0.2411, pupil fraction 0.731
mask incidence pole A 9.49 deg, pole B 2.54 deg
bare mirror reflectance at 6 deg 0.739
order A0: modulus 0.2867, phase 53.48 deg
order A1: modulus 0.3064, phase -49.68 deg
order B0: modulus 0.3938, phase 139.71 deg
order B1: modulus 0.3064, phase -49.68 deg
largest amplitude gap to real-space solver 1.5e-04
reciprocity gap |A1-B1| 1.3e-06
fringe strengths |FA| 0.08786, |FB| 0.12067
fringe phases FA 103.16 deg, FB 170.61 deg
Delta -67.45 deg, half -33.73 deg
mutual displacement: formula -5.246 nm, from images -5.246 nm
contrast pole A alone 0.9978, pole B alone 0.9693
contrast if aligned 0.9811, actual 0.8205
fading factor 0.8363, |cos(Delta/2)| 0.8317
common shift per mask height 0.0263 nm/nm
thin mask t: modulus 0.2192, phase -163.32 deg
thin mask half phase -7.53 deg, displacement -1.171 nm, factor 0.9914
rigorous half phase at 1 x pitch: -33.73 deg
rigorous half phase at 4 x pitch: -14.38 deg
rigorous half phase at 32 x pitch: -8.38 deg
index real part 1: half phase thick -0.29 deg, thin 1.48 deg
thickness 30 nm: displacement -8.08 nm, fading 0.6171, contrast 0.4770
thickness 40 nm: displacement -6.99 nm, fading 0.7087, contrast 0.6629
thickness 50 nm: displacement -5.76 nm, fading 0.8020, contrast 0.7579
thickness 60 nm: displacement -5.25 nm, fading 0.8363, contrast 0.8205
thickness 70 nm: displacement -3.46 nm, fading 0.9314, contrast 0.8817
offset pole (+0.05 NA): Delta -70.85 deg, D 0.00820
best focus: formula -162.0 nm, from images -162.2 nm
offset pole contrast at z=0 0.8053, at best focus 0.9814
TM polarization: displacement -5.476 nm, wafer vector factor 0.8838
unpolarised contrast 0.7674
pole radius 0.1 NA: contrast z=0 0.8191, z=-40 nm 0.8128, z=+40 nm 0.8057
wavelength 13.4 nm, pole rebalanced: displacement -5.242 nm
wavelength 13.6 nm, pole rebalanced: displacement -5.817 nm
resist blur 4.0 nm rms: contrast factor 0.6684
finished without a failed check
```
